\section{Multifold fermions: $H=\hbar v\,\mathbf{k}\cdot\mathbf{S}$}

\subsection{Premises and conventions}

A band node is a point of the Brillouin zone where several bands meet. The wave vector $\mathbf{k}$ is measured from the node, with $k=|\mathbf{k}|$ and $\hat{\mathbf{n}}=\mathbf{k}/k$, and the energy is measured from the node energy. The $2S+1$ states that meet there form the basis of a $\mathbf{k}\cdot\mathbf{p}$ Hamiltonian, which is kept to first order in $\mathbf{k}$:
\begin{equation}
H(\mathbf{k})=k_xA_x+k_yA_y+k_zA_z ,
\label{eq:linear}
\end{equation}
with Hermitian matrices $A_j$. The spin matrices $S_j$ are dimensionless and obey $[S_x,S_y]=iS_z$ and its cyclic partners. They act on the node states and need not be the electron spin. The elementary charge is $e>0$, so an electron carries $-e$. The velocity parameter $v$ is positive unless stated otherwise.

The derivation has four steps: the form of $A_j$, the band energies, the Chern numbers and the interband optical conductivity.

\subsection{Step 1: what symmetry fixes}

\paragraph{Threefold node, $S=1$.} Let the node states $|x\rangle,|y\rangle,|z\rangle$ transform as the components of a vector under the chiral cubic point group 23, which contains twofold rotations about the cube axes and threefold rotations about the cube diagonals. Let the node lie at a time-reversal-invariant momentum and let the states be spinless, so that time reversal is complex conjugation in this real basis and reverses $\mathbf{k}$.

The twofold rotation about $x$ keeps $|x\rangle$ and reverses $|y\rangle$ and $|z\rangle$. It keeps $k_x$, so $A_x$ must be unchanged, and the elements $xy$ and $xz$ of $A_x$ vanish. The twofold rotation about $y$ reverses $k_x$, so $A_x$ must change sign. Diagonal elements cannot change sign and therefore vanish. The element $yz$ and its conjugate $zy$ remain.

Time reversal requires $H(\mathbf{k})^*=H(-\mathbf{k})$, hence $A_x^*=-A_x$, and the remaining element is imaginary. Write it as $(A_x)_{yz}=-i\hbar v$ with real $v$. The threefold rotation permutes $x\to y\to z\to x$ and carries the same number to $A_y$ and $A_z$. Thus
\begin{equation}
(A_j)_{ab}=\hbar v\,(S_j)_{ab},\qquad (S_j)_{ab}=-i\varepsilon_{jab}.
\end{equation}
These $S_j$ obey the spin commutation relations and are the spin-1 matrices. For a threefold node at a time-reversal-invariant momentum, cubic symmetry and spinless time reversal therefore suffice to give $\hbar v\,\mathbf{k}\cdot\mathbf{S}$.

\paragraph{Fourfold node, $S=3/2$.} Here cubic symmetry leaves more freedom. A proper rotation of the cube permutes the components of $\mathbf{k}$ and of $\mathbf{S}$ in the same way and with the same signs. The cube of a sign is that sign, so both
\begin{equation}
\sum_j k_jS_j\qquad\text{and}\qquad \sum_j k_jS_j^3
\label{eq:two}
\end{equation}
are invariant. If the node lies at a time-reversal-invariant momentum, time reversal reverses $\mathbf{k}$ and $\mathbf{S}$ and also preserves both. For $S=1$ the second term brings nothing new, because the eigenvalues $1,0,-1$ give $S_j^3=S_j$. For $S=3/2$ the ratio of the eigenvalues of $S_j^3$ and $S_j$ is $m^2$, which is $9/4$ for the outer states and $1/4$ for the inner ones. The two terms are then independent.

A further premise is therefore needed for $S=3/2$: the linear Hamiltonian is taken to be isotropic, that is, invariant under every simultaneous rotation of $\mathbf{k}$ and of the spin-$S$ multiplet. The matrices $A_j$ then form a vector operator within one irreducible multiplet. By the Wigner--Eckart theorem such an operator is proportional to $\mathbf{S}$, and Hermiticity makes the factor real:
\begin{equation}
\boxed{H(\mathbf{k})=\hbar v\,\mathbf{k}\cdot\mathbf{S}}
\label{eq:H}
\end{equation}
All results below follow from \eqref{eq:H}. For $S=3/2$ they carry the isotropy premise with them.

\subsection{Step 2: band energies}

Write $H=\hbar vk\,(\hat{\mathbf{n}}\cdot\mathbf{S})$. A rotation that takes the $z$ axis to $\hat{\mathbf{n}}$ takes $S_z$ to $\hat{\mathbf{n}}\cdot\mathbf{S}$ by a unitary transformation, which preserves eigenvalues. Hence
\begin{equation}
E_m(k)=m\hbar vk,\qquad m=-S,-S+1,\ldots,S .
\label{eq:E}
\end{equation}
For $S=1$ there are two cones with speed $v$ and one flat band. For $S=3/2$ there are two outer cones with speed $3v/2$ and two inner cones with speed $v/2$.

The ratio 3 of the two speeds is a consequence of isotropy. If $\hbar w\sum_jk_jS_j^3$ were added, the energies along $z$ would be $\hbar k(vm+wm^3)$. Three times the energy for $m=1/2$ would then differ from the energy for $m=3/2$ by $3\hbar wk$.

\subsection{Step 3: Chern numbers}

For a normalised band state $|u\rangle$ the Berry connection is defined as $\mathcal{A}_j=i\langle u|\partial_ju\rangle$. The Chern number is the outward flux of its curl through a sphere around the node, divided by $2\pi$. Let $\theta$ and $\varphi$ be the polar and azimuthal angles of $\hat{\mathbf{n}}$. The eigenstate with helicity $m$ is
\begin{equation}
|u_m\rangle=e^{-i\varphi S_z}e^{-i\theta S_y}|m\rangle ,
\end{equation}
where $S_z|m\rangle=m|m\rangle$. Differentiation with respect to $\theta$ brings down $-iS_y$, so
\begin{equation}
\mathcal{A}_\theta=\langle m|S_y|m\rangle=0 ,
\end{equation}
since $S_y$ has no diagonal elements in this basis. Differentiation with respect to $\varphi$ brings down $-iS_z$, so
\begin{equation}
\mathcal{A}_\varphi=\langle m|e^{i\theta S_y}S_ze^{-i\theta S_y}|m\rangle
=\langle m|S_z\cos\theta-S_x\sin\theta|m\rangle=m\cos\theta .
\end{equation}
The Berry curvature in the angles is
\begin{equation}
\partial_\theta\mathcal{A}_\varphi-\partial_\varphi\mathcal{A}_\theta=-m\sin\theta .
\end{equation}
A change of the phase of $|u_m\rangle$ leaves this curvature unchanged. Since $\sin\theta\,d\theta\,d\varphi$ is the element of solid angle, the flux is $-m$ per unit solid angle, and
\begin{equation}
\boxed{C_m=\frac{1}{2\pi}\int_0^{2\pi}\!d\varphi\int_0^\pi\!d\theta\,(-m\sin\theta)=-2m}
\label{eq:C}
\end{equation}
Listed from the lowest band to the highest for $v>0$, the Chern numbers are
\begin{center}
\begin{tabular}{lll}
$S$ & $m$ & $C_m$\\ \hline
$1/2$ & $-1/2,\ 1/2$ & $1,\ -1$\\
$1$ & $-1,\ 0,\ 1$ & $2,\ 0,\ -2$\\
$3/2$ & $-3/2,\ -1/2,\ 1/2,\ 3/2$ & $3,\ 1,\ -1,\ -3$
\end{tabular}
\end{center}
For $v<0$ the state with given $m$ keeps its $C_m$, but the order in energy is reversed. The list from bottom to top then changes sign, so the sign of $v$ sets the handedness of the node.

\subsection{Step 4: optical transitions}

\paragraph{Coupling to light.} Take a uniform field $\mathcal{E}_x=\mathcal{E}_0\cos\omega t$ with $\omega>0$. It follows from the vector potential $a_x=-(\mathcal{E}_0/\omega)\sin\omega t$ through $\mathcal{E}_x=-\partial_ta_x$. For charge $-e$ the substitution is $\hbar k_x\to\hbar k_x+ea_x$. Because \eqref{eq:H} is linear in $\mathbf{k}$, the added term is
\begin{equation}
H'=-\frac{e\mathcal{E}_0v}{\omega}\,S_x\sin\omega t .
\label{eq:pert}
\end{equation}

\paragraph{Selection rule.} Choose unit vectors $\mathbf{e}_1,\mathbf{e}_2$ that form a right-handed frame with $\hat{\mathbf{n}}$, and let $S_1,S_2,S_n$ be the spin components along them. Then
\begin{equation}
S_x=n_xS_n+e_{1x}S_1+e_{2x}S_2 .
\end{equation}
The first term is diagonal in $m$. The others consist of the ladder operators $S_\pm=S_1\pm iS_2$, which change $m$ by one. Interband transitions therefore obey $\Delta m=\pm1$. With
\begin{equation}
|\langle m+1|S_+|m\rangle|^2=a_m,\qquad a_m=S(S+1)-m(m+1),
\end{equation}
the matrix element is $\langle m+1|S_x|m\rangle=\tfrac12\sqrt{a_m}\,(e_{1x}-ie_{2x})$, up to a phase. Since $e_{1x}^2+e_{2x}^2+n_x^2=1$,
\begin{equation}
|\langle m+1|S_x|m\rangle|^2=\frac{a_m}{4}\,(1-n_x^2).
\label{eq:me}
\end{equation}
The average of $n_x^2$ over all directions is $1/3$, so the average of \eqref{eq:me} is $a_m/6$.

\paragraph{Absorbed power.} The electrons are treated as independent, with occupation $f(E)$, and the field is weak enough for Fermi's golden rule. The part of \eqref{eq:pert} that drives absorption has amplitude $e\mathcal{E}_0v/(2\omega)$ times $S_x$. Absorption minus stimulated emission gives the occupation factor $f(E_m)-f(E_{m+1})$. The absorbed power per volume is
\begin{equation}
P=\hbar\omega\sum_m\int\!\frac{d^3k}{(2\pi)^3}\,\frac{2\pi}{\hbar}
\left(\frac{e\mathcal{E}_0v}{2\omega}\right)^2
|\langle m+1|S_x|m\rangle|^2\,[f(E_m)-f(E_{m+1})]\,\delta(\hbar vk-\hbar\omega).
\end{equation}
The delta function contains $\hbar vk$ for every allowed pair, because neighbouring bands are separated by that energy. All pairs absorb at the same wave number $k_\omega=\omega/v$, where $E_m=m\hbar\omega$.

The time-averaged power defines the real interband conductivity through $P=\tfrac12\sigma\mathcal{E}_0^2$. The density of pairs is
\begin{equation}
\int\!\frac{d^3k}{(2\pi)^3}\,\delta(\hbar vk-\hbar\omega)=\frac{\omega^2}{2\pi^2\hbar v^3}.
\label{eq:dos}
\end{equation}
Combining this with the direction average gives
\begin{equation}
\sigma(\omega)=\frac{\pi e^2v^2}{\omega}\cdot\frac{\omega^2}{2\pi^2\hbar v^3}
\sum_m\frac{a_m}{6}\,[f(m\hbar\omega)-f((m+1)\hbar\omega)] .
\end{equation}

\paragraph{Compact form.} Collect the terms that contain a given $f(m\hbar\omega)$. Its coefficient is $a_m-a_{m-1}=-2m$, which also holds at the ends of the ladder because $a_S=a_{-S-1}=0$. This coefficient equals $C_m$ from \eqref{eq:C}. Therefore
\begin{equation}
\boxed{\sigma(\omega)=\frac{e^2\omega}{12\pi\hbar v}\,G(\omega),\qquad
G(\omega)=\sum_{m=-S}^{S}C_m\,f(m\hbar\omega)}
\label{eq:sigma}
\end{equation}
for $v>0$. The weight $G$ is the sum of the Chern numbers, each weighted by the occupation at the resonant wave number.

\subsection{Special cases}

\paragraph{Weyl node.} For $S=1/2$, zero temperature and the chemical potential at the node, $G=1$. The cone speed is $v_F=v/2$, so
\begin{equation}
\sigma_{1/2}=\frac{e^2\omega}{12\pi\hbar v}=\frac{e^2\omega}{24\pi\hbar v_F}.
\end{equation}

\paragraph{Spin-1 node.} Under the same conditions the lower cone is full and the upper one is empty. The flat band has $C_0=0$, so its occupation drops out and $G=2$:
\begin{equation}
\sigma_1=\frac{e^2\omega}{6\pi\hbar v}.
\end{equation}
Here $v$ is the cone speed. At equal cone speed, $v_F=v$, the spin-1 node has four times the conductivity of the Weyl node. At equal parameter $v$ in \eqref{eq:H} the factor is two.

\paragraph{Spin-3/2 node.} The weight is
\begin{equation}
G=3f(-\tfrac32\hbar\omega)+f(-\tfrac12\hbar\omega)-f(\tfrac12\hbar\omega)-3f(\tfrac32\hbar\omega).
\label{eq:G}
\end{equation}
Let the chemical potential $\mu$ lie above the node and let the temperature be zero. Both lower bands are full. The band $m$ is full at $k_\omega$ if $m\hbar\omega<\mu$, which gives
\begin{equation}
G=\begin{cases}
0, & \hbar\omega<2\mu/3,\\
3, & 2\mu/3<\hbar\omega<2\mu,\\
4, & \hbar\omega>2\mu .
\end{cases}
\label{eq:steps}
\end{equation}
In the middle interval the open transition is $1/2\to3/2$. Above $2\mu$ it is $-1/2\to1/2$. With $\mu$ at the node the last line holds at every $\omega>0$, and $\sigma_{3/2}=e^2\omega/(3\pi\hbar v)$.

\subsection{Numerical illustration: a fourfold node model for RhSi}

The fourfold node of RhSi with spin--orbit coupling is represented by a model with $S=3/2$ and the isotropic Hamiltonian \eqref{eq:H}. Spin is already contained in the four states, so no further spin factor enters. The assumed parameters are $\hbar v=0.2$~eV\,nm and a chemical potential $\mu=30$~meV above the node. The linear bands are assumed to extend over all wave numbers used below. The results belong to this model.

\paragraph{Bands.} The slopes $dE/dk$ of the upper two cones are $\hbar v/2=0.100$~eV\,nm and $3\hbar v/2=0.300$~eV\,nm. From bottom to top the Chern numbers are $3,1,-1,-3$.

\paragraph{Thresholds.} From \eqref{eq:steps}, absorption at zero temperature starts at $2\mu/3=20.0$~meV, and the weight rises from 3 to 4 at $2\mu=60.0$~meV.

\paragraph{Conductivity.} With $\hbar\omega$ and $\hbar v$ as inputs, \eqref{eq:sigma} reads
\begin{equation}
\sigma=\frac{e^2}{12\pi\hbar}\,\frac{\hbar\omega}{\hbar v}\,G .
\end{equation}
One photon energy in each interval gives, at zero temperature,
\begin{center}
\begin{tabular}{cccc}
$\hbar\omega$ (meV) & $k_\omega$ (nm$^{-1}$) & $G$ & $\sigma$ (S/cm)\\ \hline
15 & 0.0750 & 0 & 0\\
40 & 0.200 & 3 & 38.7\\
100 & 0.500 & 4 & 129
\end{tabular}
\end{center}

\paragraph{Finite temperature.} Equation \eqref{eq:sigma} holds for any occupation that depends on energy alone. Insert the Fermi function
\begin{equation}
f(E)=\frac{1}{e^{(E-\mu)/k_BT}+1}
\end{equation}
at $T=300$~K and keep the assumed $\mu$. For $\hbar\omega=100$~meV the four bands at $k_\omega$ lie at $\pm50.0$ and $\pm150$~meV. Their occupations, from bottom to top, are 0.999, 0.957, 0.316 and 0.010. Equation \eqref{eq:G} gives $G=3.61$, and the conductivity is 117~S/cm, below the zero-temperature value at the same photon energy.